# Perturbative triples (T) in batches: operations, memory and communication of two orderings: test program

```python
"""
Closed-shell perturbative triples (T) without storing the triples.

Result under test: the energy can be summed over blocks of held indices,
either i>=j>=k (occupied) or a>=b>=c (virtual), with matrix products costing
    occupied held: 2 (o^3-o) (v^4 + o v^3) flops
    virtual held:  2 (v^3-v) (o^3 v + o^4) flops
and with slice traffic given by the closed load counts below.

o, v    numbers of occupied and virtual spatial orbitals
t1, t2  CCSD amplitudes t1[i,a], t2[i,j,a,b]
ovvv    integrals (ia|bd); ovov = (ia|jb); ovoo = (ia|jl)
W, V    connected and disconnected triples numerators
A word is one 8-byte real number; a multiply-add counts as two flops.
Remote arrays: ovvv, t2, ovov. Local: t1, ovoo, orbital energies.
"""
from collections import Counter
from itertools import permutations
from types import SimpleNamespace
import numpy as np
import scipy.sparse as sp
from scipy import constants
from pyscf import gto, scf, cc, ao2mo


def solve_ccsd(atoms, basis):
    mol = gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-13
    mf.conv_tol_grad = 1e-8
    mf.max_cycle = 200
    mf.kernel()
    solver = cc.CCSD(mf)
    solver.conv_tol = 1e-9
    solver.max_cycle = 200
    solver.kernel()
    assert mf.converged and solver.converged
    n = mf.mo_coeff.shape[1]
    o = mol.nelectron // 2
    eri = ao2mo.kernel(mol, mf.mo_coeff, compact=False).reshape(n, n, n, n)
    return SimpleNamespace(
        o=o, v=n - o, eri=eri, solver=solver, e_scf=mf.e_tot,
        h=mf.mo_coeff.T @ mf.get_hcore() @ mf.mo_coeff,
        energies=mf.mo_energy, t1=solver.t1, t2=solver.t2,
        ovvv=eri[:o, o:, o:, o:], ovov=eri[:o, o:, :o, o:],
        ovoo=eri[:o, o:, :o, :o])


def spin_kernel(W):
    return (4 * W + W.transpose(1, 2, 0) + W.transpose(2, 0, 1)
            - 2 * (W.transpose(2, 1, 0) + W.transpose(0, 2, 1)
                   + W.transpose(1, 0, 2)))


class BatchedTriples:
    """Sums (T) over batches; records flops, words moved and working set."""

    def __init__(self, s, order, tile=1):
        self.s, self.order, self.tile = s, order, tile
        eo, ev = s.energies[:s.o], s.energies[s.o:]
        if order == "occupied":
            self.n, self.sign = s.o, 1.0
            self.e_held, self.e_run, self.singles = eo, ev, s.t1
            self.integrals, self.amplitudes = s.ovvv, s.t2
            self.exchange = s.ovov.transpose(0, 2, 1, 3)
            self.local = s.ovoo
        else:
            self.n, self.sign = s.v, -1.0
            self.e_held, self.e_run, self.singles = ev, eo, s.t1.T
            self.integrals = s.ovvv.transpose(1, 2, 0, 3)
            self.amplitudes = s.t2.transpose(2, 3, 0, 1)
            self.exchange = s.ovov.transpose(1, 3, 0, 2)
            self.local = np.ascontiguousarray(s.ovoo.transpose(1, 0, 2, 3))
        self.cache, self.used = {}, set()
        self.moved, self.flops = Counter(), Counter()
        self.peak = 0

    def fetch(self, name, array, *index):
        T = self.tile
        key = (name,) + tuple(x // T for x in index)
        if key not in self.cache:
            cut = tuple(slice(t * T, (t + 1) * T) for t in key[1:])
            self.cache[key] = array[cut].copy()
            self.moved[name] += self.cache[key].size
        self.used.add(key)
        return self.cache[key][tuple(x % T for x in index)]

    def end_batch(self):
        self.cache = {key: self.cache[key] for key in self.used}
        self.peak = max(self.peak, sum(b.size for b in self.cache.values()))
        self.used = set()

    def multiply(self, label, A, B):
        self.flops[label] += 2 * A.shape[0] * A.shape[1] * B.shape[1]
        return A @ B

    def product(self, x, y, z):
        """Elementary numerator for one ordered triple of held indices."""
        o, v = self.s.o, self.s.v
        if self.order == "occupied":
            slab = self.fetch("ovvv", self.integrals, x)
            t_z = self.fetch("t2", self.amplitudes, z)
            first = self.multiply("sum_d", slab.reshape(v * v, v), t_z[y].T)
            second = self.multiply("sum_l", self.local[x, :, y, :],
                                   t_z.transpose(0, 2, 1).reshape(o, v * v))
            return first.reshape(v, v, v) - second.reshape(v, v, v)
        block = self.fetch("ovvv", self.integrals, x, y)
        t_z = self.fetch("t2", self.amplitudes, z)
        t_y = self.fetch("t2", self.amplitudes, y)
        first = self.multiply("sum_d", block, t_z.reshape(v, o * o))
        second = self.multiply("sum_l", self.local[x].reshape(o * o, o), t_y[z])
        return (first.reshape(o, o, o).transpose(0, 2, 1)
                - second.reshape(o, o, o))

    def connected(self, held):
        products, W = {}, 0.0
        for perm in permutations(range(3)):
            key = tuple(held[p] for p in perm)
            if key not in products:
                products[key] = self.product(*key)
            W = W + products[key].transpose(np.argsort(perm))
        return W

    def batch_energy(self, x, y, z):
        W = self.connected((x, y, z))
        t, e, r = self.singles, self.e_held, self.e_run
        g_xy = self.fetch("ovov", self.exchange, x, y)
        g_xz = self.fetch("ovov", self.exchange, x, z)
        g_yz = self.fetch("ovov", self.exchange, y, z)
        V = (t[x][:, None, None] * g_yz[None, :, :]
             + t[y][None, :, None] * g_xz[:, None, :]
             + t[z][None, None, :] * g_xy[:, :, None])
        D = self.sign * (e[x] + e[y] + e[z] - r[:, None, None]
                         - r[None, :, None] - r[None, None, :])
        weight = 2 - (x == y) - (y == z)
        return weight * np.sum(spin_kernel(W) * (W + V) / D)

    def run(self):
        T = self.tile
        tiles = [range(s, min(s + T, self.n)) for s in range(0, self.n, T)]
        self.parts, self.batches = Counter(), 0
        for A in range(len(tiles)):
            for B in range(A + 1):
                for C in range(B + 1):
                    members = [(x, y, z) for x in tiles[A] for y in tiles[B]
                               for z in tiles[C] if x >= y >= z and x != z]
                    if not members:
                        continue
                    for held in members:
                        kind = "distinct" if len(set(held)) == 3 else "pair"
                        self.parts[kind] += self.batch_energy(*held)
                        self.batches += 1
                    self.end_batch()
        self.energy = self.parts["distinct"] + self.parts["pair"]
        return self


def determinant_triples(s):
    """(T) from its definition: H acting on T1|0>, T2|0> in Fock space."""
    n, o = s.o + s.v, s.o
    size = 2 * n
    lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    parity = sp.csr_matrix([[1.0, 0.0], [0.0, -1.0]])
    annihilate = []
    for q in range(size):
        op = sp.identity(1, format="csr")
        for m in range(size):
            factor = parity if m < q else lower if m == q else sp.identity(2)
            op = sp.kron(op, factor, format="csr")
        annihilate.append(op)
    E = [[sum(annihilate[2 * p + spin].T @ annihilate[2 * q + spin]
              for spin in (0, 1)).tocsr() for q in range(n)] for p in range(n)]
    states = np.arange(2 ** size)
    occupation = np.array([(states >> (size - 1 - q)) & 1 for q in range(size)])
    reference = np.zeros(2 ** size)
    reference[sum(2 ** (size - 1 - q) for q in range(2 * o))] = 1.0

    def hamiltonian(vector):
        excited = np.array([E[p][q] @ vector for p in range(n) for q in range(n)])
        one_body = s.h - 0.5 * np.einsum("pqqs->ps", s.eri)
        mixed = 0.5 * s.eri.reshape(n * n, n * n) @ excited
        result = one_body.reshape(-1) @ excited
        for p in range(n):
            for q in range(n):
                result = result + E[p][q] @ mixed[p * n + q]
        return result

    single, double = np.zeros(2 ** size), np.zeros(2 ** size)
    for j in range(o):
        for b in range(s.v):
            once = E[o + b][j] @ reference
            single += s.t1[j, b] * once
            for i in range(o):
                for a in range(s.v):
                    double += 0.5 * s.t2[i, j, a, b] * (E[o + a][i] @ once)
    triple = occupation[2 * o:].sum(axis=0) == 3
    x, y = hamiltonian(double)[triple], hamiltonian(single)[triple]
    level = np.repeat(s.energies, 2) @ occupation
    D = 2 * s.energies[:o].sum() - level[triple]
    keep = np.abs(x) + np.abs(y) > 0
    x, y, D = x[keep], y[keep], D[keep]
    return np.sum(x * x / D), np.sum(x * y / D)


def batch_count(n):
    return n * (n - 1) * (n + 4) // 6


def ordered_pair_loads(n):
    return (n - 1) * (4 * n * n + 7 * n - 6) // 6


def unordered_pair_loads(n):
    return n * (n - 1) * (2 * n + 5) // 6


def flop_model(o, v, order):
    if order == "occupied":
        return {"sum_d": 2 * (o**3 - o) * v**4, "sum_l": 2 * (o**3 - o) * o * v**3}
    return {"sum_d": 2 * (v**3 - v) * o**3 * v, "sum_l": 2 * (v**3 - v) * o**4}


def traffic_model(o, v, order, tile=1):
    """Words moved per array, and the largest set of slices one batch needs."""
    if order == "occupied":
        loads = batch_count(o) - 1
        moved = {"ovvv": loads * v**3, "t2": loads * o * v**2,
                 "ovov": unordered_pair_loads(o) * v**2}
        return moved, 3 * (v**3 + o * v**2 + v**2)
    m, T = v // tile, tile
    loads = batch_count(m) - (1 if T == 1 else 0)
    moved = {"ovvv": ordered_pair_loads(m) * T**2 * o * v,
             "t2": loads * T * o**2 * v,
             "ovov": unordered_pair_loads(m) * T**2 * o**2}
    return moved, 6 * T**2 * o * v + 3 * T * o**2 * v + 3 * T**2 * o**2


def replay_loads(n, with_diagonal):
    """Counts new slices by walking the batch loop with index sets only."""
    previous, loads = (set(), set(), set()), [0, 0, 0]
    for x in range(n):
        for y in range(x + 1):
            for z in range(y + 1):
                if x == z and not with_diagonal:
                    continue
                now = ({x, y, z}, set(permutations((x, y, z), 2)),
                       {(x, y), (x, z), (y, z)})
                for kind in range(3):
                    loads[kind] += len(now[kind] - previous[kind])
                previous = now
    return loads


# Load laws against an explicit walk through the loops
for n in range(3, 26):
    for diagonal in (False, True):
        law = [batch_count(n) - (0 if diagonal else 1),
               ordered_pair_loads(n), unordered_pair_loads(n)]
        assert replay_loads(n, diagonal) == law

# Spin-summed batched energy against determinants, low-symmetry H6 cluster
cluster = solve_ccsd("H 0 0 0; H 0.9 0.1 0; H 1.9 0.8 0.3; H 2.7 0.3 0.6;"
                     "H 0.4 1.5 0.7; H 1.0 2.2 1.1", "sto-3g")
fourth, fifth = determinant_triples(cluster)
cluster_runs = [BatchedTriples(cluster, order).run().energy
                for order in ("occupied", "virtual")]
assert abs(fourth) > 1e-7 and abs(fifth) > 1e-9
for value in cluster_runs:
    assert abs(value - fourth - fifth) < 1e-10

# Ammonia: real runs of both orderings and of the tiled virtual ordering
radius, height = 0.94, 0.38
angles = 2 * np.pi * np.arange(3) / 3
atoms = [("N", (0.0, 0.0, 0.0))] + [
    ("H", (radius * np.cos(f), radius * np.sin(f), height)) for f in angles]
nh3 = solve_ccsd(atoms, "cc-pvdz")
o, v, small_tile = nh3.o, nh3.v, 4
assert v % small_tile == 0
library = nh3.solver.ccsd_t()
runs = {"ijk": BatchedTriples(nh3, "occupied").run(),
        "abc": BatchedTriples(nh3, "virtual").run(),
        "abc tiled": BatchedTriples(nh3, "virtual", small_tile).run()}
for run in runs.values():
    assert abs(run.energy - library) < 1e-9
    assert dict(run.flops) == flop_model(o, v, run.order)
    moved, peak = traffic_model(o, v, run.order, run.tile)
    assert dict(run.moved) == moved and run.peak == peak
    assert run.batches == batch_count(run.n)

# Blocks with three equal held indices: W is finite, its spin kernel vanishes
equal_W, equal_Z = [], []
for order in ("occupied", "virtual"):
    probe = BatchedTriples(nh3, order)
    blocks = [probe.connected((x, x, x)) for x in range(probe.n)]
    equal_W.append(max(np.abs(W).max() for W in blocks))
    equal_Z.append(max(np.abs(spin_kernel(W)).max() for W in blocks))
assert min(equal_W) > 1e-4 and max(equal_Z) < 1e-12

to_kj = constants.physical_constants["Hartree energy"][0] * constants.N_A / 1e3
print(f"H6 STO-3G: o = {cluster.o}, v = {cluster.v}")
print(f"H6 determinants, T2 part: {fourth:.10f} Eh")
print(f"H6 determinants, T1 part: {fifth:.10f} Eh")
print(f"H6 (T) determinants: {fourth + fifth:.10f} Eh")
print(f"H6 (T) ijk batches: {cluster_runs[0]:.10f} Eh")
print(f"H6 (T) abc batches: {cluster_runs[1]:.10f} Eh")
print(f"NH3 H distance from axis {radius} A, height {height} A")
print(f"NH3 N-H distance: {np.hypot(radius, height):.4f} A")
print(f"NH3 cc-pVDZ: o = {o}, v = {v}")
print(f"NH3 RHF energy: {nh3.e_scf:.8f} Eh")
print(f"NH3 CCSD correlation energy: {nh3.solver.e_corr:.8f} Eh")
print(f"NH3 (T) library: {library:.10f} Eh")
for name, run in runs.items():
    print(f"NH3 (T) {name}: {run.energy:.10f} Eh")
print(f"NH3 (T) converted: {runs['ijk'].energy * to_kj:.4f} kJ/mol")
for name in ("ijk", "abc"):
    run = runs[name]
    print(f"{name}: {run.batches} batches; distinct {run.parts['distinct']:.8f},"
          f" two equal {run.parts['pair']:.8f} Eh")
print(f"largest |W| in the orbitals of this run, equal indices: iii {equal_W[0]:.4f}, aaa {equal_W[1]:.4f} Eh")
print(f"largest |Z|, equal indices: {max(equal_Z):.1e} Eh")
print(f"NH3 full triples array: {o**3 * v**3} words")
print(f"NH3 one W block: ijk {v**3}, abc {o**3} words")
print(f"NH3 tile size: {small_tile} virtuals")
for name, run in runs.items():
    print(f"NH3 {name} flops: sum_d {run.flops['sum_d']}, sum_l {run.flops['sum_l']}")
    print(f"NH3 {name} moved: ovvv {run.moved['ovvv']}, t2 {run.moved['t2']},"
          f" ovov {run.moved['ovov']} words")
    print(f"NH3 {name} slices held: {run.peak} words")

O, V, big_tile = 50, 500, 25
print(f"Model size: o = {O}, v = {V}, tile = {big_tile} virtuals")
print(f"Model full triples array: {8 * O**3 * V**3 / 1e12:.1f} TB")
print(f"Model one W block: ijk {8 * V**3 / 1e6:.0f}, abc {8 * O**3 / 1e6:.0f} MB")
print(f"Model whole ovvv {8 * O * V**3 / 1e9:.1f}, t2 {8 * O**2 * V**2 / 1e9:.1f} GB")
model_words = {}
for name, order, tile in (("ijk", "occupied", 1), ("abc", "virtual", 1),
                          ("abc tiled", "virtual", big_tile)):
    moved, peak = traffic_model(O, V, order, tile)
    flops = sum(flop_model(O, V, order).values())
    total = sum(moved.values())
    model_words[name] = (moved["ovvv"], total)
    print(f"Model {name}: {flops:.5e} flops, slices held {8 * peak / 1e9:.4f} GB")
    print(f"Model {name} moved: ovvv {8 * moved['ovvv'] / 1e12:.3f},"
          f" t2 {8 * moved['t2'] / 1e12:.3f}, ovov {8 * moved['ovov'] / 1e12:.4f} TB")
    print(f"Model {name}: total {8 * total / 1e12:.3f} TB,"
          f" {flops / total:.0f} flops per word")
ijk, abc, tiled = (model_words[k] for k in ("ijk", "abc", "abc tiled"))
print(f"Model ovvv traffic abc/ijk: {abc[0] / ijk[0]:.3f}"
      f" (leading form {4 * V / O**2:.3f})")
print(f"Model total traffic abc/ijk: {abc[1] / ijk[1]:.2f}")
print(f"Model total traffic ijk/(abc tiled): {ijk[1] / tiled[1]:.1f}")
print("every check passed")
```

Running it gives:

```
H6 STO-3G: o = 3, v = 3
H6 determinants, T2 part: -0.0001841532 Eh
H6 determinants, T1 part: -0.0000032281 Eh
H6 (T) determinants: -0.0001873813 Eh
H6 (T) ijk batches: -0.0001873813 Eh
H6 (T) abc batches: -0.0001873813 Eh
NH3 H distance from axis 0.94 A, height 0.38 A
NH3 N-H distance: 1.0139 A
NH3 cc-pVDZ: o = 5, v = 24
NH3 RHF energy: -56.19555063 Eh
NH3 CCSD correlation energy: -0.20504948 Eh
NH3 (T) library: -0.0038287566 Eh
NH3 (T) ijk: -0.0038287566 Eh
NH3 (T) abc: -0.0038287566 Eh
NH3 (T) abc tiled: -0.0038287566 Eh
NH3 (T) converted: -10.0524 kJ/mol
ijk: 30 batches; distinct -0.00152727, two equal -0.00230149 Eh
abc: 2576 batches; distinct -0.00320269, two equal -0.00062606 Eh
largest |W| in the orbitals of this run, equal indices: iii 0.0064, aaa 0.0064 Eh
largest |Z|, equal indices: 6.9e-18 Eh
NH3 full triples array: 1728000 words
NH3 one W block: ijk 13824, abc 125 words
NH3 tile size: 4 virtuals
NH3 ijk flops: sum_d 79626240, sum_l 16588800
NH3 ijk moved: ovvv 400896, t2 83520, ovov 28800 words
NH3 ijk slices held: 51840 words
NH3 abc flops: sum_d 82800000, sum_l 17250000
NH3 abc moved: ovvv 1134360, t2 1545000, ovov 121900 words
NH3 abc slices held: 2595 words
NH3 abc tiled flops: sum_d 82800000, sum_l 17250000
NH3 abc tiled moved: ovvv 288000, t2 120000, ovov 34000 words
NH3 abc tiled slices held: 19920 words
Model size: o = 50, v = 500, tile = 25 virtuals
Model full triples array: 125.0 TB
Model one W block: ijk 1000, abc 1 MB
Model whole ovvv 50.0, t2 5.0 GB
Model ijk: 1.71806e+16 flops, slices held 3.3060 GB
Model ijk moved: ovvv 22.049, t2 2.205, ovov 0.0858 TB
Model ijk: total 24.340 TB, 5647 flops per word
Model abc: 1.71874e+16 flops, slices held 0.0313 GB
Model abc moved: ovvv 16.691, t2 209.580, ovov 0.8358 TB
Model abc: total 227.107 TB, 605 flops per word
Model abc tiled: 1.71874e+16 flops, slices held 1.5375 GB
Model abc tiled moved: ovvv 0.686, t2 0.380, ovov 0.0356 TB
Model abc tiled: total 1.102 TB, 124773 flops per word
Model ovvv traffic abc/ijk: 0.757 (leading form 0.800)
Model total traffic abc/ijk: 9.33
Model total traffic ijk/(abc tiled): 22.1
every check passed
```
